# Two-photon interference visibility of remote emitters with slow Gaussian detuning, part 2

Two separate emitters, excited at \(t=0\), each send one photon to its own input of a lossless 50:50 beam splitter with outputs \(c\) and \(d\). The photon amplitudes are \(\psi_j(t)=\sqrt\Gamma\,e^{-\Gamma t/2-i\omega_jt}\) for \(t>0\), so \(\Gamma\) is the intensity decay rate and \(1/\Gamma\) the lifetime. The relative detuning \(\Delta=\omega_1-\omega_2\), an angular frequency, is fixed within a pair but varies between pairs. It is Gaussian with zero mean and standard deviation \(\sigma\), where \(\sigma^2=\sigma_1^2+\sigma_2^2\) for independent emitters.

With coincidence probability \(P_c\), which is \(\tfrac12\) for distinguishable photons, the visibility is \(V=1-2P_c\). The first derivation used the delay \(\tau=t'-t\) between the clicks. The average of \(\cos\Delta\tau\) is \(e^{-\sigma^2\tau^2/2}\), and completing the square in the exponent of

\[
V=\Gamma\int_0^\infty e^{-\Gamma\tau-\sigma^2\tau^2/2}\,d\tau
\]

gave the main formula

\[
V=\sqrt{\frac{\pi}{2}}\,\frac{\Gamma}{\sigma}\,
\exp\!\left(\frac{\Gamma^2}{2\sigma^2}\right)
\operatorname{erfc}\!\left(\frac{\Gamma}{\sqrt2\,\sigma}\right).
\]

With \(x=\Gamma/(\sqrt2\,\sigma)\) and \(\operatorname{erfcx}(x)=e^{x^2}\operatorname{erfc}(x)\), it reads \(V=\sqrt\pi\,x\,\operatorname{erfcx}(x)\). Here \(\operatorname{erfc}(x)=(2/\sqrt\pi)\int_x^\infty e^{-q^2}dq\).

If the detuning wanders within a pair with correlation \(\sigma^2e^{-|s-s'|/\tau_c}\), where \(\tau_c\) is the correlation time, then \(\sigma^2\tau^2/2\) in the integral is replaced by

\[
\sigma^2\tau_c^2\left(\frac{\tau}{\tau_c}+e^{-\tau/\tau_c}-1\right).
\]

For \(\sigma\gg\Gamma\) and \(\sigma\tau_c\gg1\), this raises \(V\) by the relative amount \(\sqrt{\frac2\pi}\,\frac{1}{3\sigma\tau_c}\). A simulation of 20,000 frequency trajectories with \(\sigma=3\Gamma\) and \(\tau_c=0.5/\Gamma\) gave \(V=0.3720\pm0.0016\) (one standard error). The integral with the correlated exponent gives 0.3722, and the static formula gives 0.3263.

The second derivation uses the overlap \(S=\int\psi_1^*\psi_2\,dt\). For pure wave packets of any shape \(V=|S|^2\), and for the exponential packets

\[
S=\Gamma\int_0^\infty e^{-\Gamma t+i\Delta t}dt=\frac{\Gamma}{\Gamma-i\Delta},
\qquad V(\Delta)=\frac{\Gamma^2}{\Gamma^2+\Delta^2}.
\]

This Lorentzian must now be averaged over the Gaussian detuning.

### The Gaussian average of a Lorentzian

The average to be found is

\[
V=\frac{1}{\sqrt{2\pi}\,\sigma}\int_{-\infty}^{\infty}
\frac{\Gamma^2}{\Gamma^2+\Delta^2}\,e^{-\Delta^2/(2\sigma^2)}d\Delta .
\]

Define, for \(\lambda>0\),

\[
J(\lambda)=\int_{-\infty}^{\infty}\frac{e^{-\lambda(\Delta^2+\Gamma^2)}}{\Delta^2+\Gamma^2}\,d\Delta .
\]

With \(\lambda=1/(2\sigma^2)\), the extra factor \(e^{-\lambda\Gamma^2}\) in \(J\) must be undone, so

\[
V=\frac{\Gamma^2}{\sqrt{2\pi}\,\sigma}\,e^{\Gamma^2/(2\sigma^2)}\,J\!\left(\frac{1}{2\sigma^2}\right).
\]

Differentiation with respect to \(\lambda\) removes the denominator and leaves a Gaussian integral:

\[
\frac{dJ}{d\lambda}=-e^{-\lambda\Gamma^2}\int_{-\infty}^{\infty}e^{-\lambda\Delta^2}d\Delta
=-\sqrt{\frac\pi\lambda}\;e^{-\lambda\Gamma^2}.
\]

Since \(J(\lambda)\le(\pi/\Gamma)e^{-\lambda\Gamma^2}\), the function vanishes as \(\lambda\to\infty\). Integrate from \(\lambda\) to infinity with \(\lambda'=k^2\) and \(d\lambda'=2k\,dk\), and then set \(q=\Gamma k\):

\[
J(\lambda)=2\sqrt\pi\int_{\sqrt\lambda}^{\infty}e^{-k^2\Gamma^2}dk
=\frac{2\sqrt\pi}{\Gamma}\int_{\Gamma\sqrt\lambda}^{\infty}e^{-q^2}dq
=\frac{\pi}{\Gamma}\operatorname{erfc}(\Gamma\sqrt\lambda).
\]

At \(\lambda=1/(2\sigma^2)\) the argument is \(x\). The prefactor is \(\pi\Gamma/(\sqrt{2\pi}\,\sigma)=\sqrt{\pi/2}\,\Gamma/\sigma\), and the result of the first derivation returns.

As a test, the overlap \(S\) was integrated numerically over time and \(|S|^2\) was averaged over the detuning for \(\sigma/\Gamma=0.3\), 1 and 3. The largest difference from the formula was \(3.2\times10^{-11}\) in \(V\).

### What each derivation assumes

Both derivations use the same photons, the same beam splitter and the same Gaussian distribution. They are linked by

\[
\Gamma\int_0^\infty e^{-\Gamma\tau}\cos\Delta\tau\,d\tau
=\Gamma\,\mathrm{Re}\,\frac{1}{\Gamma-i\Delta}=\frac{\Gamma^2}{\Gamma^2+\Delta^2},
\]

but they differ in what they can do without.

The overlap derivation needs a pure wave packet for each photon. In this form, noise within the pair enters through an average of \(|S|^2\) over complete frequency histories, each of which gives a pure packet; the simulation above was done in this way. The derivation also needs all delays to be accepted, because it never resolves them. In return it handles other pulse shapes directly. For a broad distribution it attributes the visibility to the pairs that happen to be nearly resonant. The Lorentzian has area \(\pi\Gamma\), the Gaussian density at zero is \(1/(\sqrt{2\pi}\sigma)\), and their product is the leading term \(\sqrt{\pi/2}\,\Gamma/\sigma\).

The delay derivation needs the average of the cosine of the phase accumulated between the clicks. It therefore admits noise within the pair directly, through the statistics of that phase, and it can describe a selection of short delays. It attributes the same visibility to short delays, taken over all pairs. The two accounts sort one set of events in different ways.

Each route supplies corrections that suit it. Fast phase noise multiplies the averaged cosine by \(e^{-\gamma\tau}\), where \(\gamma\) is the sum of the pure dephasing rates of the two emitters. A mean detuning \(\delta\) multiplies it by \(\cos\delta\tau\), since the sine part averages to zero. Thus

\[
V=\Gamma\int_0^\infty e^{-(\Gamma+\gamma)\tau-\sigma^2\tau^2/2}\cos\delta\tau\,d\tau
=\sqrt{\frac\pi2}\,\frac\Gamma\sigma\,\mathrm{Re}\,
\operatorname{erfcx}\!\left(\frac{\Gamma+\gamma+i\delta}{\sqrt2\,\sigma}\right).
\]

The second form follows by writing the cosine as the real part of \(e^{-i\delta\tau}\) and completing the square as before. When \(\sigma\) is negligible and \(\delta=0\), the integral is \(\Gamma/(\Gamma+\gamma)\).

The overlap route gives the effect of unequal decay rates. With \(\bar\Gamma=(\Gamma_1+\Gamma_2)/2\),

\[
S=\sqrt{\Gamma_1\Gamma_2}\int_0^\infty e^{-\bar\Gamma t+i\Delta t}dt,\qquad
V(\Delta)=\frac{\Gamma_1\Gamma_2}{\bar\Gamma^2+\Delta^2}.
\]

The average is the main formula evaluated at \(\bar\Gamma\), times \(\Gamma_1\Gamma_2/\bar\Gamma^2\). If the decay rates are equal and one photon starts later by \(t_0\), the overlap integral starts at \(t_0\), where the earlier packet has already fallen by \(e^{-\Gamma t_0/2}\). The visibility acquires the factor \(e^{-\Gamma t_0}\).

Multiphoton emission lies outside both derivations. Let each source have mean photon number \(\mu\) per pulse and pair correlation \(g_0=\langle n(n-1)\rangle/\mu^2\), with no phase relation between the sources, and let every pair with one photon from each source interfere with the same \(V\). In the output correlation \(\langle n_cn_d\rangle\), each source alone contributes \(g_0\mu^2/4\), and pairs with one photon from each contribute \(\mu^2(1-V)/2\). The sum is \(\mu^2(1+g_0-V)/2\). With detectors that count photons, or with click detectors at low detection efficiency, the measured visibility is one minus the ratio of this sum to its value at \(V=0\), which is \(V/(1+g_0)\).

### Two emitters in gallium nitride

Take two cold point-defect emitters in GaN with rough values: a lifetime of 1.0 ns, a wavelength of 650 nm and a Gaussian line of 0.20 meV full width at half maximum for each. The whole width is assigned to slow noise. The wavelength does not enter \(V\); it only converts the line width to about 0.07 nm. The decay rate is \(\Gamma=1.0\times10^9\ \mathrm{s^{-1}}\), or \(\hbar\Gamma=0.658\) µeV. The standard deviations are

\[
\hbar\sigma_1=\frac{0.20\ \mathrm{meV}}{2\sqrt{2\ln2}}=0.0849\ \mathrm{meV},\qquad
\hbar\sigma=\sqrt2\,\hbar\sigma_1=0.120\ \mathrm{meV}.
\]

Hence \(\sigma/\Gamma=182\), \(x=0.003875\) and \(\operatorname{erfcx}(x)=0.9956\). The visibility is

\[
V=\sqrt\pi\times0.003875\times0.9956=0.0068 .
\]

The direct average over the detuning gives the same value. The coincidence probability is 0.497, hardly below the 0.5 of distinguishable photons.

At the same lifetime, \(V=0.5\) requires \(\sigma/\Gamma=1.63\), which is a Gaussian width of 1.8 µeV per emitter. For \(V=0.9\) the ratio is 0.366 and the width is 0.40 µeV, less than the natural width \(\hbar\Gamma\). These widths describe the slow noise alone and assume that the other conditions of the formula hold. At the original width, \(V=0.5\) would instead require both emitters to decay faster by \(182.48/1.634=112\), with a lifetime of 9.0 ps. This assumes that the faster rate stays the same while the line wanders; if a cavity provides it, the cavity mode must be much wider than the 0.20 meV line, which at 650 nm means a quality factor well below about 9,500. So short a lifetime also demands precise excitation: independent Gaussian jitter of the start times, with a standard deviation of 3 ps in each emitter, would lower this \(V\) from 0.5 to about 0.36. This is the average of the offset factor \(e^{-\Gamma|t_0|}\), at the faster decay rate, over a start difference \(t_0\) with a standard deviation of \(3\sqrt2=4.2\) ps.

The two routes to \(V=0.5\) respond differently to the same disturbances. Pure dephasing of \(5\times10^9\ \mathrm{s^{-1}}\) in each emitter lowers the narrow-line design to 0.09 and the fast-decay design to 0.48, because \(\gamma\) competes with \(\Gamma\) in one case and with a rate 112 times larger in the other. A start offset of 50 ps leaves 0.48 in the narrow-line design but 0.002 in the fast-decay design, since the offset exceeds five of the shortened lifetimes.

For the original emitters, the neglected effects change \(V=0.0068\) as follows, each taken alone with an assumed round size:

- A tuning error of 0.1 meV gives 0.0048.
- Dephasing of \(5\times10^9\ \mathrm{s^{-1}}\) in each emitter gives 0.00655.
- Lifetimes of 1 and 2 ns give 0.0046.
- A start offset of 50 ps gives 0.0065.
- Multiphoton emission with \(g_0=0.2\) gives 0.0057.
- A correlation time of 1 ns raises \(V\) by about 0.15 per cent of itself.
- A homogeneous width of 5 meV, as a rough stand-in for warm operation, gives \(1.3\times10^{-4}\).

Without a filter for the phonon sideband the value is about 0.0017. This assumes that half of each emitter's light is in the zero-phonon line, that line and sideband do not overlap, and that the sideband acts as a homogeneous line 30 meV wide. Both photons then lie in the narrow line in a quarter of the pairs, and the sideband pairs add little.

Nanosecond lifetimes and cold lines of a fraction of a meV are plausible for GaN emitters, but both vary from one emitter to another. Zero mean detuning cannot be taken for granted either: the lines of two devices can differ by far more than 0.1 meV, and then at least one emitter must be tuned. In the broad-line limit a remaining mismatch of order \(\sigma\) or less multiplies \(V\) by about \(e^{-\delta^2/(2\sigma^2)}\), the Gaussian density at resonance relative to its peak. For 0.1 meV this factor is 0.71. For a mismatch of many \(\sigma\) the factor no longer applies, and the tail of the Lorentzian gives \(V\approx\Gamma^2/\delta^2\). At \(\sigma/\Gamma=182\) the full value exceeds this estimate by a factor of 2.5 at \(\delta=4\sigma\), by 18 per cent at \(5\sigma\) and by 3 per cent at \(10\sigma\). Slow noise in a real crystal need not be Gaussian either. If the distribution of the relative detuning is smooth and much broader than \(\Gamma\), the area argument above replaces the leading term by \(\pi\Gamma\) times the actual density at \(\Delta=0\), provided that this density is not so small that the tails of the Lorentzian dominate. Colour centres in silicon obey the same formula under the same conditions, with their own \(\Gamma\) and \(\sigma\). The numerical output below lists most of the values used here.

## Values computed for the example and the checks

```
TESTS
largest error of V formula, time integration: 3.2e-11
simulated wandering detuning, V: 0.3720 +- 0.0016
formula for wandering detuning, V: 0.3722
static formula, same spread, V: 0.3263
UNIVERSAL CURVE (spread/rate : V)
0.1 : 0.9903
0.3 : 0.9273
1.0 : 0.6557
3.0 : 0.3263
10.0 : 0.1159
GaN EXAMPLE, ROUGH INPUTS
lifetime: 1.0 ns
wavelength: 650 nm
Gaussian line, full width, each emitter: 0.20 meV
same width in wavelength: 0.0682 nm
RESULTS
decay rate: 1.000e+09 1/s
hbar times decay rate: 0.6582 ueV
standard deviation, each emitter: 0.08493 meV
standard deviation, relative: 0.12011 meV
relative angular spread: 1.8248e+11 rad/s
spread/rate: 182.48
argument x of erfcx: 0.003875
erfcx(x): 0.995643
visibility V: 0.006838
V by direct detuning average: 0.006838
leading broad-line estimate of V: 0.006868
coincidence probability: 0.496581
DESIGN TARGETS
spread/rate for V = 0.5: 1.6340
spread/rate for V = 0.9: 0.3663
full width per emitter for V = 0.5: 1.7908 ueV
full width per emitter for V = 0.9: 0.4014 ueV
rate enhancement for V = 0.5, original line: 111.7
lifetime after enhancement: 8.954 ps
NEGLECTED EFFECTS, ONE AT A TIME (V)
tuning error 0.1 meV: 0.004843
pure dephasing 5e+09 1/s each: 0.006550
warm, homogeneous width 5 meV: 1.32e-04
lifetimes 1 and 2 ns: 0.004564
start offset 50 ps: 0.006505
multiphoton g = 0.2: 0.005699
no filter, zero-phonon share 0.5, sideband 30 meV: 0.001715
correlation time 1 ns: 0.006848
SAME EFFECTS AT THE TWO V = 0.5 DESIGNS
narrow line, dephasing: 0.0890
fast decay, dephasing: 0.4837
narrow line, start offset: 0.4756
fast decay, start offset: 0.0019
```
